# Stable stationary radius of a self-catalysed nanowire droplet at fixed contact angle

A gallium droplet on a GaAs nanowire of radius 20 nm and another on a wire of radius 80 nm, given the same beams and the same temperature, both drive their wires towards a radius of 40 nm in the model treated here. Nothing supplied from outside is 40 nm long: the distance that gallium diffuses along the sidewall is 1000 nm. The final radius comes from a balance between gains and losses that grow differently with the size of the droplet.

The droplet is a spherical cap of contact angle $\beta$ whose circular base covers the wire's top facet, of radius $R$. It receives gallium directly from the beam and from the sidewall, and loses it when arriving arsenic crystallises with it. Let $G$ be its gallium content, counted as the volume of GaAs which that gallium would form. The claim is that, if

$$\frac{dG}{dt}=aR^2+bR-cR^2 \qquad (1)$$

with $a$, $b$, $c$ independent of $R$, and if $c>a$ and $b>0$, then $R^*=b/(c-a)$ is the one positive stationary radius and every positive starting radius tends to it. The angle $\beta$ is held fixed, so the base moves whenever the volume changes.

The content follows from geometry. The sphere has radius $S=R/\sin\beta$ and the cap has height $H=S(1-\cos\beta)$. At depth $s$ below its top the cap has cross-section $\pi(2Ss-s^2)$, so its volume is

$$\int_0^H\pi(2Ss-s^2)\,ds=\pi\left(SH^2-\frac{H^3}{3}\right)=\frac{\pi}{3}S^3(1-\cos\beta)^2(2+\cos\beta).$$

Inserting $S=R/\sin\beta$ and $\sin^3\beta=\sin\beta\,(1-\cos\beta)(1+\cos\beta)$ gives $(\pi/3)fR^3$. Multiplying by the ratio of the volume $\Omega_{\rm GaAs}$ of a crystal pair to the volume $\Omega_{\rm Ga}$ of a liquid gallium atom gives

$$G=KR^3,\qquad K=\frac{\Omega_{\rm GaAs}}{\Omega_{\rm Ga}}\frac{\pi}{3}f,\qquad f=\frac{(1-\cos\beta)(2+\cos\beta)}{(1+\cos\beta)\sin\beta}. \qquad (2)$$

Both beams make an angle $\alpha$ with the wire axis. Let $J$ be the number of gallium atoms crossing unit area perpendicular to the beam per unit time. A horizontal surface receives $J\cos\alpha$, so the equivalent planar growth rate is $v_{\rm Ga}=J\Omega_{\rm GaAs}\cos\alpha$. The beam sees the sphere as a disc bounded by a great circle, whose lowest point lies at an angle $90^\circ+\alpha$ from the top of the sphere. If $\beta\ge 90^\circ+\alpha$, this circle belongs entirely to the cap, and the droplet intercepts the full area $\pi S^2$. Hence

$$a=\frac{\pi v_{\rm Ga}}{\cos\alpha\,\sin^2\beta},\qquad c=\frac{\pi\chi v_{\rm As}}{\cos\alpha\,\sin^2\beta}. \qquad (3)$$

Here $v_{\rm As}$ is the planar rate that the arsenic beam would sustain, and $\chi$ is the number of arsenic atoms crystallised per atom that hits the droplet directly. It includes arsenic re-emitted from surrounding surfaces and subtracts what desorbs; it is taken as independent of $R$. The droplet is assumed to store negligible arsenic, so each arsenic atom kept removes one gallium atom at once. The crystal volume added per unit time is $cR^2$ over an area $\pi R^2$, so the wire lengthens at the rate $v=c/\pi$, whatever its radius.

The linear term comes from the sidewall. At azimuth $\varphi$ from the lit direction a vertical wall receives $J\sin\alpha\cos\varphi$ for $|\varphi|<\pi/2$, hence $2RJ\sin\alpha$ per unit length. Rotation of the substrate spreads this around the circumference $2\pi R$, giving the mean flux $j=J\sin\alpha/\pi$. Let $n(y)$ be the adatom density at depth $y$ below the droplet, $D$ the diffusivity and $\tau_s$ the time before desorption. With $\lambda^2=D\tau_s$ and $u=n/(j\tau_s)$, the steady balance $Dn''-n/\tau_s+j=0$ becomes

$$\lambda^2u''=u-1,\qquad u(0)=u_e,\qquad u'(L)=0.$$

The value $u_e$ is set by exchange with the droplet, and the last condition says that no gallium enters from the substrate at the foot of a wire of length $L$. The solution is

$$u=1-(1-u_e)\frac{\cosh[(L-y)/\lambda]}{\cosh(L/\lambda)},\qquad u'(0)=\frac{1-u_e}{\lambda}\tanh\frac{L}{\lambda}.$$

Gallium flows into the droplet at the rate $2\pi R\,D\,n'(0)=2\pi R\,j\lambda^2u'(0)$. Multiplying by $\Omega_{\rm GaAs}$ and using $\pi j\,\Omega_{\rm GaAs}=v_{\rm Ga}\tan\alpha$, one obtains $bR$ with

$$b=2\lambda v_{\rm Ga}\tan\alpha\,(1-u_e)\tanh\frac{L}{\lambda}. \qquad (4)$$

If $u_e<1$ the wall feeds the droplet; if $u_e>1$ the droplet loses gallium to the wall and $b$ is negative. For $b$ to be constant, $u_e$ must not depend on $R$ and the wire must be either long compared with $\lambda$ or of nearly constant length.

With $\delta=c-a$ and $dG/dt=3KR^2\,dR/dt$, division of (1) by $R^2$ gives

$$3K\frac{dR}{dt}=\frac{b}{R}-\delta. \qquad (5)$$

For $b>0$ and $\delta>0$ the right side falls steadily with $R$ and crosses zero once, at

$$R^*=\frac{b}{c-a}. \qquad (6)$$

Below $R^*$ the radius grows and above it the radius shrinks. A small droplet has more supplying perimeter per unit of base area, and a large one has less; this is the whole restoring mechanism. For a small deviation $\varepsilon=R-R^*$, expansion of $b/R$ gives $3K\,d\varepsilon/dt=-b\varepsilon/R^{*2}$, so $\varepsilon$ decays as $e^{-t/\tau}$ with

$$\tau=\frac{3KR^{*2}}{b}=\frac{3Kb}{\delta^2}. \qquad (7)$$

Large deviations can be followed too. Put $x=R/R^*$ and use $\delta=b/R^*$ in (5):

$$\tau\frac{dx}{dt}=\frac1x-1=\frac{1-x}{x}.$$

Separating the variables and writing $x/(1-x)=-1+1/(1-x)$, integration from $x_0$ gives

$$\frac{t}{\tau}=x_0-x+\ln\frac{1-x_0}{1-x}. \qquad (8)$$

The logarithm's argument is positive because $x$ stays on its starting side of 1. The time diverges as $x\to1$, so the radius approaches $R^*$ without crossing it. To solve for $x$, multiply (8) by $-1$ and exponentiate, which gives $(x-1)e^{x-1}=(x_0-1)e^{x_0-1}e^{-t/\tau}$. The principal branch $W_0$ of the Lambert function, the inverse of $we^w$ for $w\ge-1$, then yields

$$x=1+W_0\!\left[(x_0-1)e^{x_0-1}e^{-t/\tau}\right].$$

The signs of the coefficients matter as much as the formula. If $b>0$ but $c\le a$, the right side of (5) is positive at every radius and the droplet grows without limit: for $c=a$, $R^2=R_0^2+2bt/(3K)$, and for $c<a$ growth becomes linear in time at the rate $(a-c)/(3K)$. If $b<0$ and $c\ge a$, then $d(R^2)/dt\le-2|b|/(3K)$, and the droplet vanishes no later than $t=3KR_0^2/(2|b|)$. If $b<0$ and $c<a$, both signs in (6) reverse and $R^*$ is again positive, but the linear rate $-b/(3KR^{*2})$ is now positive too. That radius is unstable: smaller droplets vanish and larger ones grow without limit. A positive value of $b/(c-a)$ therefore does not by itself show stability.

For a long wire with $u_e=0$, meaning that the droplet absorbs every adatom reaching it, (3) and (4) turn (6) into a statement about fluxes. With $F=v_{\rm As}/v_{\rm Ga}$,

$$R^*=\frac{2\lambda v_{\rm Ga}\tan\alpha\,\cos\alpha\,\sin^2\beta}{\pi(\chi v_{\rm As}-v_{\rm Ga})}=\frac{2\lambda}{\pi}\,\frac{\sin\alpha\,\sin^2\beta}{\chi F-1}. \qquad (9)$$

The condition $c>a$ becomes $\chi F>1$. With $u_e=0$ and evaporation neglected, the radius depends on the ratio of the beams, not on their common strength, which sets only the pace. As $\chi F$ falls towards 1, $R^*$ diverges as $1/\delta$ and $\tau$ as $1/\delta^2$, so a very thick stationary wire would also take very long to form.

The example takes $\alpha=30^\circ$, $\beta=130^\circ$, $v_{\rm Ga}=0.060$ nm/s, $v_{\rm As}=0.200$ nm/s, $\chi=1.70$, $\lambda=1000$ nm, $u_e=0$ and a long wire. The full-disc condition holds, since $130^\circ>120^\circ$. With $\Omega_{\rm GaAs}=0.0452$ nm³ and $\Omega_{\rm Ga}=0.0200$ nm³, (2) gives $f=8.148$ and $K=19.28$. Equations (3) and (4) give $a=0.3709$ nm/s, $c=2.1018$ nm/s and $b=2\times1000\times0.060\times\tan30^\circ=69.28$ nm²/s. Then

$$R^*=\frac{69.28}{2.1018-0.3709}=\frac{69.28}{1.7309}=40.0\ \text{nm},$$

$$\tau=\frac{3\times19.28\times(40.03)^2}{69.28}=1338\ \text{s}=22.3\ \text{min}.$$

The long diffusion length becomes a much smaller radius because (9) multiplies it by $(2/\pi)\sin\alpha\sin^2\beta$ and divides it by $\chi F-1=4.667$. At fixed $v_{\rm Ga}$ and $\chi$, the logarithmic derivative of $R^*$ with respect to $F$ is $-\chi F/(\chi F-1)=-5.667/4.667$, so one per cent more arsenic makes the stationary wire about 1.2 per cent thinner. A stationary radius exists only for $F$ above $1/\chi=0.588$.

By (8), a start at 20 nm comes within ten per cent of $R^*$, at 36.0 nm, after 1618 s. A start at 80 nm takes 4281 s to reach 44.0 nm. These times, however, rest on an assumption that the example itself violates. The wire lengthens at $v=c/\pi=0.669$ nm/s, hence by 895 nm in one $\tau$, which is nearly $\lambda$. While the top changes its radius, much of the wall that feeds it still has the old one. The term $bR$ in (1) presumes that the whole collecting wall has the present top radius.

To first order this memory can be derived. Let the wire be long, with $u_e=0$, and let its radius at depth $y$ be $r(y)=R_0[1+\rho(y)]$ with $|\rho|\ll1$. Both the collected flux and the diffusion current are proportional to the local circumference, so $\lambda^2(ru')'=r(u-1)$, or to first order

$$\lambda^2(u''+\rho'u')=u-1.$$

The cylinder has $U=1-e^{-y/\lambda}$. Writing $u=U+w$ with $w(0)=0$ and $w$ bounded, the first-order terms are

$$\lambda^2w''-w=-\lambda^2\rho'U'=-\lambda\rho'e^{-y/\lambda}.$$

Multiply by $e^{-y/\lambda}$ and integrate over all depths. Two integrations by parts turn the left side into $-\lambda^2w'(0)$, because $e^{-y/\lambda}$ itself satisfies $\lambda^2g''=g$. One more, on the right, gives

$$w'(0)=\frac1\lambda\int_0^\infty\rho'e^{-2y/\lambda}dy=\frac1\lambda\left[-\rho(0)+\frac2\lambda\int_0^\infty\rho\,e^{-2y/\lambda}dy\right].$$

The supply is proportional to $r(0)u'(0)=R_0[1+\rho(0)][1/\lambda+w'(0)]$. The terms in $\rho(0)$ cancel, and the supply is $bM$ instead of $bR$, where

$$M=\frac2\lambda\int_0^\infty r(y)\,e^{-2y/\lambda}\,dy. \qquad (10)$$

The weight fades over $\lambda/2$, since the disturbance is multiplied once by the gradient $U'$ and once by $e^{-y/\lambda}$. If the sidewalls do not thicken, the radius at depth $y$ is the top radius at the time that section was formed, $r(y,t)=R(t-y/v)$. Hence $\partial r/\partial t=-v\,\partial r/\partial y$, and integrating (10) by parts gives

$$\frac{dM}{dt}=\frac{2v}{\lambda}(R-M),\qquad 3KR^2\frac{dR}{dt}=bM-\delta R^2. \qquad (11)$$

The stationary state is unchanged: $M=R$ and $R=R^*$. Put $R=R^*(1+p)$ and $M=R^*(1+q)$. Since $\delta R^{*2}=bR^*$, the linear equations are

$$\tau\dot p=q-2p,\qquad \tau\dot q=\kappa(p-q),\qquad \kappa=\frac{2v\tau}{\lambda}.$$

A solution proportional to $e^{-st/\tau}$ requires $(2-s)(\kappa-s)-\kappa=0$, that is $s^2-(2+\kappa)s+\kappa=0$, and

$$s_\pm=\frac{2+\kappa\pm\sqrt{4+\kappa^2}}{2}. \qquad (12)$$

Both roots are real, and their sum and product are positive, so both are positive for every $\kappa>0$. The stationary radius stays locally stable. The slower root is below 1, because $\sqrt{4+\kappa^2}>\kappa$, so taper always slows the final approach in this linear model. For large $\kappa$ the stem is renewed quickly and $s_-\to1$, which restores (7). For small $\kappa$, $s_-\to\kappa/2$, and the relaxation time becomes $\lambda/v$, the time needed to grow one diffusion length of new wire.

Here $\kappa=2\times0.669\times1338/1000=1.79$, and the roots are 0.553 and 3.237. The last part of the approach therefore takes a time constant of $1338/0.553$, or 2419 s (40.3 min), instead of 22.3 min. Large changes were followed by a simulation that stores the wire's radius at every depth and solves the diffusion equation on that shape by finite differences after each 5 nm of growth. Starting from long uniform stems, it gives about 3400 s from 20 to 36.0 nm and about 5700 s from 80 to 44.0 nm. The thin wire is delayed by a factor of about 2.1, the thick one by about 1.3.

The simulation leaves out one effect of taper. If the wall widens downwards with slope $\sigma=dr/dy$, it turns slightly towards the beam and receives an extra $J\sigma\cos\alpha$ per unit area over the lit half. This adds $\pi RJ\sigma\cos\alpha$ to $2RJ\sin\alpha$, a fraction $(\pi/2)\sigma\cot\alpha$. A relative change of radius $\rho$ spread over a depth $\lambda$ has $\sigma\approx R^*\rho/\lambda$, so the fraction is about $0.109\,\rho$. This gain reaches the droplet with the weight $e^{-y/\lambda}$, which extends twice as deep as the weight in (10). Relative to the taper correction $M-R$ it is therefore 0.109 only for a change just below the droplet, 0.22 for a uniform slope, and more for the slowly decaying profile of the final approach. Including it lowers the slower root from 0.553 to about 0.49, a time constant near 2700 s, and lengthens the two large changes to about 3600 s and 6200 s. It vanishes on the stationary cylinder.

Other neglected effects do move $R^*$. The overhanging droplet shades the top of the wall. Seen along the beam, with $h=-R\cot\beta$ the height of the sphere's centre above the base, the shaded area is

$$\int_{-R}^{R}\left[\sqrt{S^2-z^2}-h\sin\alpha-\cos\alpha\sqrt{R^2-z^2}\right]dz,$$

the strip between the lower edge of the droplet's disc and the front rim of the wire. It is proportional to $R^2$ and so acts as a reduction of $a$, by 0.0088 nm/s, which lowers $R^*$ to 39.8 nm. Evaporation of gallium, from the kinetic rate $P/\sqrt{2\pi mk_BT}$ over the cap's surface with a vapour pressure $P=10^{-8}$ Torr at 890 K, adds a loss of 0.0112 nm/s, which alone would also give 39.8 nm. The same pressure acts more strongly through the wall. If adatoms leave only by desorption and arriving atoms always stick, detailed balance makes the adatom density in equilibrium with the droplet $n_e=\tau_sP/\sqrt{2\pi mk_BT}$, so $u_e$ is this evaporation flux divided by $j$. That gives $u_e=0.058$ instead of 0, and the two losses together give 37.5 nm. The assumed pressure is also at the low end of tabulated values; standard thermodynamic data give about $8\times10^{-8}$ Torr, for which $u_e\approx0.5$ and $R^*$ falls to about 20 nm. That pressure is itself uncertain: a change of 5 kJ/mol in the sublimation enthalpy changes it by a factor of two at 890 K, and at $5\times10^{-8}$ Torr $R^*$ is about 28 nm. The choice $u_e=0$ is thus an idealisation at this temperature and gallium flux. The curvature of the droplet on a 40 nm wire raises $P$ by 4.5 per cent for a surface tension of 0.7 N/m. This is a small correction at the lower pressure, but at the higher one it thins the stationary wire by a further 2 nm, to about 19 nm. Because $u_e$ is inversely proportional to the gallium flux, the common strength of the beams then matters too: at the higher pressure, doubling both beams raises $R^*$ from about 19 to about 29 nm, while halving them leaves no stationary radius at all and the droplet is consumed. With curvature, $u_e$ rises as $R$ falls, so $b$ is no longer constant and a second, unstable radius appears below which the droplet vanishes; at the higher pressure and the beams of the example it lies near 2.5 nm. A wire 3000 nm long has $\tanh(L/\lambda)=0.995$, so at that length the supply is nearly that of a long wire. Growing 3000 nm takes only about $3.4\tau$, however, so a wire that started from a short stem still carries the deficit of its early supply: from a 200 nm stem at $R^*$ it thins to about 30 nm and has recovered to about 37 nm at that length.

The fixed contact angle matters far more than shading does. At $\beta=125^\circ$, with all else held, (9) gives 45.8 nm. Suppose the base is pinned while the angle may vary between $125^\circ$ and $130^\circ$. A droplet on a wire of 43 nm then loses gallium and its angle falls; by (3) this lowers $\delta$, until the stationary radius for the new angle equals 43 nm and the loss stops. Any radius between 40.0 and 45.8 nm can persist in this way, and the droplet can give up 21 per cent of its volume without moving its base. A single selected radius thus requires a single angle at which the base moves freely.

The parameters are rough values for self-catalysed GaAs wires grown by molecular beam epitaxy near 890 K, and the resulting radius of tens of nanometres and axial rate of 0.67 nm/s are of a reasonable order for such wires. The diffusion length and $\chi$ are uncertain inputs; $R^*$ is proportional to the first and, through $\chi F-1$, sensitive to the second. Real droplets can have a range of contact angles, and for the range from $125^\circ$ to $130^\circ$ treated above the stationary radius shifts by 14 per cent of its value at $130^\circ$. Real wires also have facets, their sidewalls may thicken, and neighbours may shade them; these effects are not sized here. Raising the arsenic flux to obtain a thinner wire is therefore a rule for long, unshaded wires with $b>0$ and $c>a$, a freely moving base, and $\chi$, $\lambda$, $\beta$ and $u_e$ that stay constant as the flux is changed. Where $u_e$ is appreciable, curvature raises it as the wire thins, and a large enough arsenic excess leaves no stationary radius.
